# Why SiO Vapour Pressure Peaks Where Silicon and Silica Coexist

## What the choice of energy zero fixes

Consider SiO vapour and oxygen in equilibrium with one solid of fixed composition SiO\(_x\) at a fixed temperature \(T\). Silicon has \(x=0\) and silica has \(x=2\). The form of the law follows from a symmetry: the zero of energy may be chosen freely for each kind of atom, and no observable pressure can depend on that choice.

Let \(\mu_{\rm SiO}\) and \(\mu_{\rm O_2}\) be the chemical potentials of the gases, and \(g_x\) the free energy of the solid per silicon atom. At fixed temperature, equilibrium must give a relation

\[
\mu_{\rm SiO}=F(\mu_{\rm O_2},g_x).
\]

Raise the energy zero of every silicon atom by \(\alpha\). Then \(\mu_{\rm SiO}\) and \(g_x\) both rise by \(\alpha\), while \(\mu_{\rm O_2}\) is unchanged. The relation must survive, so \(F(\mu_{\rm O_2},g_x+\alpha)=F(\mu_{\rm O_2},g_x)+\alpha\). This requires \(F=g_x+h(\mu_{\rm O_2})\).

Now raise the zero of every oxygen atom by \(\beta\). The three quantities \(\mu_{\rm SiO}\), \(\mu_{\rm O_2}\) and \(g_x\) rise by \(\beta\), \(2\beta\) and \(x\beta\). Hence

\[
h(\mu_{\rm O_2}+2\beta)=h(\mu_{\rm O_2})+(1-x)\beta .
\]

Since \(\beta\) is arbitrary, \(h\) is a straight line of slope \((1-x)/2\):

\[
\mu_{\rm SiO}=g_x+\frac{1-x}{2}\,\mu_{\rm O_2}+c(T).
\]

For an ideal gas, \(\mu_i=\mu_i^\circ+kT\ln p_i\), where \(p_i\) is the partial pressure divided by the standard pressure of 1 bar. If \(g_x\) does not depend on the oxygen pressure, then

\[
\left(\frac{\partial\ln p_{\rm SiO}}{\partial\ln p_{\rm O_2}}\right)_T=\frac{1-x}{2}. \tag{1}
\]

The exponent is \(+1/2\) over silicon and \(-1/2\) over silica. Symmetry leaves open the constant \(c(T)\), the prefactors, and which solid is present at a given oxygen pressure. Two derivations supply them.

## First derivation: a surface at fixed oxygen potential

Let the surface exchange oxygen with a reservoir that fixes \(p_{\rm O_2}\). Here \(p_{\rm O_2}\) is the pressure of oxygen in equilibrium with the surface. It need not equal the pressure fed into a furnace, a distinction that will turn out to be large.

Write the chemical potentials of the solids as

\[
g_{\rm Si}=\mu_{\rm Si}^\circ+kT\ln a_{\rm Si},\qquad
g_{\rm SiO_2}=\mu_{\rm SiO_2}^\circ+kT\ln a_{\rm SiO_2}.
\]

The activities \(a\) equal one for the pure reference solids and are taken to be independent of oxygen pressure. Formation free energies from solid silicon and oxygen gas are

\[
G_{\rm SiO}=\mu_{\rm SiO}^\circ-\mu_{\rm Si}^\circ-\tfrac12\mu_{\rm O_2}^\circ,\qquad
G_{\rm SiO_2}=\mu_{\rm SiO_2}^\circ-\mu_{\rm Si}^\circ-\mu_{\rm O_2}^\circ .
\]

**Over silicon.** The reaction is Si + ½O₂ = SiO. At equilibrium a small advance of the reaction leaves the free energy unchanged, so

\[
\mu_{\rm SiO}=g_{\rm Si}+\tfrac12\mu_{\rm O_2}.
\]

This is the symmetry result with \(x=0\) and \(c=0\). Inserting the chemical potentials and moving the standard terms to one side gives

\[
kT\ln p_{\rm SiO}=-G_{\rm SiO}+kT\ln a_{\rm Si}+\tfrac12kT\ln p_{\rm O_2}.
\]

Dividing by \(kT\) and exponentiating,

\[
p_{\rm SiO}=K_1a_{\rm Si}\,p_{\rm O_2}^{1/2},\qquad K_1=e^{-G_{\rm SiO}/kT}. \tag{2}
\]

**Over silica.** The reaction is SiO₂ = SiO + ½O₂. Oxygen is now a product, so its chemical potential changes sides:

\[
\mu_{\rm SiO}=g_{\rm SiO_2}-\tfrac12\mu_{\rm O_2}.
\]

The standard free energy of this reaction is \(\mu_{\rm SiO}^\circ+\frac12\mu_{\rm O_2}^\circ-\mu_{\rm SiO_2}^\circ=G_{\rm SiO}-G_{\rm SiO_2}\). The same steps give

\[
p_{\rm SiO}=K_2a_{\rm SiO_2}\,p_{\rm O_2}^{-1/2},\qquad
K_2=e^{-(G_{\rm SiO}-G_{\rm SiO_2})/kT}. \tag{3}
\]

**Where the branches meet.** Setting (2) equal to (3) and multiplying by \(p_{\rm O_2}^{1/2}\) gives the coexistence oxygen pressure

\[
p^*=\frac{K_2a_{\rm SiO_2}}{K_1a_{\rm Si}}. \tag{4}
\]

Substitution into (2) gives the SiO pressure there:

\[
p_{\max}=K_1a_{\rm Si}\sqrt{\frac{K_2a_{\rm SiO_2}}{K_1a_{\rm Si}}}
=\sqrt{K_1K_2a_{\rm Si}a_{\rm SiO_2}}. \tag{5}
\]

**Which branch applies.** Crossing lines do not by themselves make a maximum; the stable solid must be identified on each side. For SiO₂ → Si + O₂ the free energy change is

\[
\Delta G=g_{\rm Si}+\mu_{\rm O_2}-g_{\rm SiO_2}
=kT\ln\frac{p_{\rm O_2}}{p^*}. \tag{6}
\]

The last form follows because \(\Delta G\) vanishes at \(p^*\) and depends on oxygen pressure through \(kT\ln p_{\rm O_2}\). Below \(p^*\) it is negative and silica is unstable with respect to silicon. Above \(p^*\) the reverse holds.

The vapour shows the same thing. The ratio of the silica branch to the silicon branch is \(p^*/p_{\rm O_2}\). Below \(p^*\), vapour in equilibrium with silica would be supersaturated with respect to silicon, and could deposit silicon while returning oxygen to the reservoir. The stable curve is therefore the lower branch:

\[
p_{\rm SiO}=\min\left(K_1a_{\rm Si}p_{\rm O_2}^{1/2},\;
K_2a_{\rm SiO_2}p_{\rm O_2}^{-1/2}\right). \tag{7}
\]

It rises up to \(p^*\) and falls beyond it. On logarithmic axes the maximum is a kink where the slope jumps from \(+1/2\) to \(-1/2\), not a smooth peak with zero slope.

Equation (1) gives the physical reason. SiO has one oxygen atom per silicon atom, which lies between the compositions of the two solids. Silicon must gain oxygen to evaporate as SiO, so oxygen helps; silica must lose oxygen, so oxygen hinders. If a solid of composition SiO were stable over some range of oxygen pressure, the slope there would be zero and the kink would become a plateau. The result thus assumes that no intermediate solid is stable.

## Second derivation: a closed vessel

Now remove the reservoir. A rigid vessel of volume \(V\) at temperature \(T\) holds fixed totals of \(S\) silicon atoms and \(O\) oxygen atoms. Let \(s\) and \(q\) be the amounts of solid silicon and silica, and \(n\) and \(y\) the numbers of SiO and O₂ molecules. Assume that there is enough matter for at least one solid to remain, and neglect the volume of the solids.

An ideal gas has Helmholtz free energy \(N\mu-pV=N(\mu-kT)\). With \(N_0=(1\ {\rm bar})V/kT\), each dimensionless pressure is the number of molecules divided by \(N_0\). The total free energy is

\[
\begin{aligned}
\mathcal F={}&s\,g_{\rm Si}+q\,g_{\rm SiO_2}
+n\left[\mu_{\rm SiO}^\circ+kT\left(\ln\frac n{N_0}-1\right)\right]\\
&+y\left[\mu_{\rm O_2}^\circ+kT\left(\ln\frac y{N_0}-1\right)\right].
\end{aligned}
\]

Atom conservation reads \(s+q+n=S\) and \(2q+n+2y=O\). Solving for the solids,

\[
q=\frac{O-n-2y}{2},\qquad s=S-\frac O2-\frac n2+y. \tag{8}
\]

Two free variables remain, \(n\) and \(y\). Differentiating a gas term returns its chemical potential, because the derivative of \(n\ln n\) contributes \(+1\), which cancels the \(-1\). Using \(\partial q/\partial n=\partial s/\partial n=-1/2\), \(\partial q/\partial y=-1\) and \(\partial s/\partial y=+1\),

\[
\mathcal F_n=\mu_{\rm SiO}-\tfrac12(g_{\rm Si}+g_{\rm SiO_2}),\qquad
\mathcal F_y=\mu_{\rm O_2}+g_{\rm Si}-g_{\rm SiO_2}. \tag{9}
\]

The second derivatives are \(kT/n\) and \(kT/y\), and the mixed derivative is zero. The free energy is therefore strictly convex. The allowed region, bounded by the straight lines \(s=0\), \(q=0\), \(n=0\) and \(y=0\), is convex too, so there is one minimum. Neither gas can vanish entirely: its chemical potential tends to \(-\infty\) as its amount tends to zero, so releasing a little of it lowers \(\mathcal F\). Three cases remain.

**Both solids present.** Small changes of \(n\) and \(y\) are allowed in either direction, so both derivatives vanish. The condition \(\mathcal F_y=0\) is Si + O₂ = SiO₂ in equilibrium and gives \(p_{\rm O_2}=p^*\). The condition \(\mathcal F_n=0\) is Si + SiO₂ = 2SiO and gives

\[
\ln p_{\rm SiO}=-\frac{G_{\rm SiO}-\frac12G_{\rm SiO_2}}{kT}
+\tfrac12\ln(a_{\rm Si}a_{\rm SiO_2}),
\]

which is (5), because \(K_1K_2=e^{-(2G_{\rm SiO}-G_{\rm SiO_2})/kT}\). Both pressures are independent of the totals. Oxygen added to the vessel converts silicon into silica and leaves the gas unchanged until one solid is used up.

**Silica absent.** Now \(q=0\), so changes within this boundary keep \(n+2y\) fixed, as with \((\delta n,\delta y)=(2,-1)\). At the minimum \(2\mathcal F_n-\mathcal F_y=0\). Substituting (9),

\[
2\mu_{\rm SiO}-g_{\rm Si}-g_{\rm SiO_2}-\mu_{\rm O_2}-g_{\rm Si}+g_{\rm SiO_2}=0,
\]

so \(\mu_{\rm SiO}=g_{\rm Si}+\frac12\mu_{\rm O_2}\), the silicon branch. In addition, making a little silica must not lower \(\mathcal F\). The change \(\delta y=-1\) at fixed \(n\) makes one silica unit and costs \(-\mathcal F_y\). Hence \(\mathcal F_y\le0\), which means \(p_{\rm O_2}\le p^*\).

**Silicon absent.** Now \(s=0\), and (8) shows that \(y-n/2\) is fixed, as with \((\delta n,\delta y)=(2,1)\). The condition \(2\mathcal F_n+\mathcal F_y=0\) reads

\[
2\mu_{\rm SiO}-g_{\rm Si}-g_{\rm SiO_2}+\mu_{\rm O_2}+g_{\rm Si}-g_{\rm SiO_2}=0,
\]

so \(\mu_{\rm SiO}=g_{\rm SiO_2}-\frac12\mu_{\rm O_2}\), the silica branch. Making a little silicon, with \(\delta y=+1\), must not lower \(\mathcal F\). This requires \(\mathcal F_y\ge0\), or \(p_{\rm O_2}\ge p^*\).

The three cases together reproduce (7), with the choice of solid built into the minimization. A numerical minimization tested this without using (2) or (3). It took \(N_0=1\), \(K_1=1\), \(K_2=0.04\), \(a_{\rm Si}=0.9\), \(a_{\rm SiO_2}=0.8\), \(S=1\) and nine oxygen totals from 0.05 to 4. The SiO pressures agreed with (7) to a relative error below \(10^{-7}\). For \(O=0.5\), 1.0 and 1.5 both solids remained, and both pressures stayed at (4) and (5) within one part in \(10^4\).

A vessel filled with pure silica alone is a useful special case. Then \(O=2S\), and if no silicon forms, \(s=0\) gives \(y=n/2\). The oxygen pressure is no longer free: \(p_{\rm O_2}=p_{\rm SiO}/2\). Equation (3) with \(a_{\rm SiO_2}=1\) becomes \(p_{\rm SiO}^{3/2}=\sqrt2K_2\), so

\[
p_{\rm SiO}=2^{1/3}K_2^{2/3}.
\]

This holds when SiO and O₂ dominate the vapour. Oxygen atoms, if abundant, change the balance \(y=n/2\), though not (3) itself. With the rough inputs used below for 1300 K, they are about as abundant as O₂ in this vessel, and the SiO pressure is about 15% higher than the formula gives.

## What each derivation assumes

Both derivations need a fixed temperature, ideal gases, solids of fixed composition and activity, and no stable intermediate solid. Both neglect the energy of interfaces.

The first needs equilibrium at the surface and a definite oxygen potential. It says nothing about amounts, and stability enters as a separate comparison. The second needs a closed vessel that has reached its global minimum. In return it gives the amounts of the solids and shows that the state is unique.

They also show different ways to fail. If silicon cannot nucleate on silica below \(p^*\), the global minimum is not reached, but local equilibrium with silica may persist. The SiO pressure then follows the silica branch above \(p_{\max}\). If gas flows past the surface, the closed vessel is inappropriate, while the first derivation may still hold with the local oxygen potential.

## Silicon and silica at 1300 K

Take rough, rounded formation enthalpies and entropies: \(-1.0\) eV and \(+0.85\) meV/K for SiO, and \(-9.4\) eV and \(-1.80\) meV/K for SiO₂. With \(G=H-TS\),

\[
G_{\rm SiO}=-1.0-1300(0.00085)=-2.105\ {\rm eV},
\]
\[
G_{\rm SiO_2}=-9.4+1300(0.00180)=-7.060\ {\rm eV}.
\]

With \(kT=0.11203\) eV these give \(K_1=1.45\times10^8\) and \(K_2=6.18\times10^{-20}\). For unit activities,

\[
p^*=\frac{6.18\times10^{-20}}{1.45\times10^8}
=4.3\times10^{-28}\ {\rm bar}=3.2\times10^{-25}\ {\rm Torr},
\]
\[
p_{\max}=\sqrt{(1.45\times10^8)(6.18\times10^{-20})}
=3.0\times10^{-6}\ {\rm bar}=2.2\times10^{-3}\ {\rm Torr}.
\]

At \(p_{\rm O_2}=10^{-2}p^*\) the silicon branch gives \(2.2\times10^{-4}\) Torr and the silica branch \(2.2\times10^{-2}\) Torr. At \(10^2p^*\) the two values are exchanged. The lower value on each side is a tenth of the peak, as a square-root law requires.

An error of 0.05 eV in \(G_{\rm SiO}-\frac12G_{\rm SiO_2}\) changes \(p_{\max}\) by a factor of 1.56, and an error of 0.1 eV changes it by a factor of 2.4. With inputs this rough, only the order of magnitude of \(p_{\max}\) is meaningful; the digits illustrate the arithmetic. If amorphous silica lies 0.03 eV per formula unit above the reference solid, its activity is \(e^{0.03/kT}=1.31\). By (4) and (5), \(p^*\) rises by that factor and \(p_{\max}\) by its square root, 1.14. Rough estimates of two other corrections are much smaller: dissolved oxygen lowers the silicon activity by no more than about \(10^{-5}\), and each bar of total pressure raises \(\ln a_{\rm SiO_2}\) by about \(2.5\times10^{-4}\), so silica in vacuum lies that far below its 1 bar reference.

For constant enthalpies and entropies, \(\ln p_{\max}=-(H_{\rm SiO}-\frac12H_{\rm SiO_2})/kT\) plus a constant. With the rough inputs the apparent enthalpy is \(-1.0+4.7=3.7\) eV per SiO. Temperature-dependent thermochemical data give about 3.55 eV in this range, and peak pressures two to three times those quoted here, near \(6\times10^{-3}\) Torr at 1300 K. The peak pressure rises from \(5.5\times10^{-6}\) Torr at 1100 K to 0.18 Torr at 1500 K, while \(p^*\) rises from \(7.6\times10^{-32}\) to \(2.3\times10^{-20}\) Torr. A rough heat-capacity change of \(-3k\) for Si + SiO₂ → 2SiO would lower the 1500 K peak by about 1.5%, with the peak pressure and the reaction enthalpy at 1300 K both held fixed.

## Equilibrium oxygen and supplied oxygen

At \(p^*\) and 1300 K, the volume \(kT/p\) per O₂ molecule is about 420 m³. In a small chamber, \(p^*\) is therefore best read as a measure of oxygen chemical potential, not as a countable gas. With a rough enthalpy of 2.6 eV and entropy of 0.7 meV/K for ½O₂ → O, oxygen atoms have a pressure of \(4\times10^{-18}\) Torr there, far above that of O₂. Equation (7) is unaffected, because it uses the equilibrium potential of O₂ and not the total amount of free oxygen.

The pressure that an oxygen supply must have to oxidize bare silicon in vacuum is a different quantity. The rate at which ideal gas strikes unit area is its number density times the mean inward normal velocity:

\[
J=\frac p{kT}\int_0^\infty v\sqrt{\frac m{2\pi kT}}\,e^{-mv^2/2kT}\,dv
=\frac p{\sqrt{2\pi mkT}},
\]

where \(p\) is here the dimensional pressure. Suppose that every arriving O₂ reacts, that SiO leaves freely, and that every SiO molecule striking the surface would stick. The greatest SiO emission from silicon without stable silica then equals the impact rate at \(p_{\max}\). Each O₂ makes two SiO, so the threshold obeys \(2J_{\rm O_2}=J_{\rm SiO}\):

\[
p_{\rm supply}=\frac{p_{\max}}2
\sqrt{\frac{m_{\rm O_2}T_{\rm gas}}{m_{\rm SiO}T}}.
\]

For oxygen at 1300 K and masses of 32 and 44 atomic mass units this is \(9.6\times10^{-4}\) Torr; for oxygen at 300 K it is \(4.6\times10^{-4}\) Torr. Both values, and the flux and removal rate below, are proportional to \(p_{\max}\) and share its uncertainty. They also rest on the ideal reaction and sticking assumptions; measured thresholds on silicon near 1300 K are higher, of order \(10^{-2}\) Torr. The first value is \(3\times10^{21}\) times \(p^*\). There is no conflict: escaping SiO keeps the oxygen potential at the surface far below that of the incoming gas. At this threshold the SiO flux is \(3.3\times10^{21}\ {\rm m^{-2}s^{-1}}\). Divided by a rough silicon density of \(5\times10^{28}\ {\rm m^{-3}}\), it removes about 66 nm/s.

## Other vapours and real furnaces

The argument behind (1) extends to any vapour molecule SiO\(_m\): its equilibrium condition is \(\mu=g_x+\frac12(m-x)\mu_{\rm O_2}\), so its slope is \((m-x)/2\). For Si, SiO and SiO₂ vapour, \(m\) is 0, 1 and 2. No slope is negative over silicon and none is positive over silica, so their total pressure also peaks at \(p^*\).

The total does not follow the half-power laws everywhere. Rough inputs for vaporization are 4.7 eV and 1.5 meV/K for silicon, and 6.0 eV and 1.8 meV/K for silica. They give constant pressures of \(1.6\times10^{-8}\) Torr for Si over silicon and \(4.9\times10^{-12}\) Torr for SiO₂ over silica. Silicon vapour exceeds SiO below \(p_{\rm O_2}=1.7\times10^{-35}\) Torr, and SiO₂ vapour exceeds SiO above \(6.8\times10^{-8}\) Torr. At 1 Torr of oxygen, SiO over silica has fallen to \(1.3\times10^{-15}\) Torr, so it is a minor part of the silicon-bearing vapour in this model.

A temperature of 1300 K lies in the range used for thermal oxidation of silicon wafers, and the thermochemical inputs are rough values for these materials. In such a furnace the outer oxide surface meets abundant oxygen, while the buried interface touches silicon, so one oxygen pressure cannot describe both. In vacuum cleaning, escaping SiO keeps the system out of closed equilibrium. The supplied oxygen pressure must therefore not be inserted in (7) as if it were the equilibrium one; at the vacuum threshold above, with oxygen at 1300 K, the two differ by the factor \(3\times10^{21}\). Taken alone, the return of SiO to the surface lowers this threshold, while incomplete reaction of O₂ raises it. A gas layer returns SiO but also slows the arriving oxygen, so its net effect needs a transport calculation. The numerical output below lists the values used here.

## Calculated quantities

```
Vessel test: largest relative error of law = 7.6e-08
Vessel test: slope over Si = 0.5000, over SiO2 = -0.5000
One solid SiO_x, x = 0.0: slope = 0.5000
One solid SiO_x, x = 0.5: slope = 0.2500
One solid SiO_x, x = 1.0: slope = 0.0000
One solid SiO_x, x = 1.5: slope = -0.2500
One solid SiO_x, x = 2.0: slope = -0.5000
T = 1300 K, kT = 0.11203 eV
Input SiO: H = -1.00 eV, S = 0.85 meV/K
Input SiO2: H = -9.40 eV, S = -1.80 meV/K
G_SiO = -2.105 eV, G_SiO2 = -7.060 eV
K1 = 1.447e+08, K2 = 6.176e-20 (pressures in bar)
p_star(O2) = 4.267e-28 bar = 3.201e-25 Torr
p_max(SiO) = 2.990e-06 bar = 2.242e-03 Torr
By minimization: p_star = 3.201e-25 Torr, p_max = 2.242e-03 Torr
p_O2/p_star = 1e-4: Si branch 2.242e-05, SiO2 branch 2.242e-01 Torr
p_O2/p_star = 1e-2: Si branch 2.242e-04, SiO2 branch 2.242e-02 Torr
p_O2/p_star = 1e+0: Si branch 2.242e-03, SiO2 branch 2.242e-03 Torr
p_O2/p_star = 1e+2: Si branch 2.242e-02, SiO2 branch 2.242e-04 Torr
p_O2/p_star = 1e+4: Si branch 2.242e-01, SiO2 branch 2.242e-05 Torr
SiO over silica at p_O2 = 1 Torr: 1.269e-15 Torr
T = 1100 K: p_star = 7.577e-32 Torr, p_max = 5.530e-06 Torr
T = 1300 K: p_star = 3.201e-25 Torr, p_max = 2.242e-03 Torr
T = 1500 K: p_star = 2.313e-20 Torr, p_max = 1.833e-01 Torr
Apparent enthalpy of p_max = 3.700 eV per SiO
Volume holding one O2 at p_star = 4.206e+02 m^3
Supply threshold, O2 at 1300 K = 9.562e-04 Torr
Supply threshold, O2 at 300 K = 4.593e-04 Torr
Supply threshold (hot gas) / p_star = 2.988e+21
SiO flux at p_max = 3.294e+21 per m^2 s
Silicon loss at p_max = 65.9 nm/s (Si density 5e+28 per m^3)
Si gas input: H = 4.7 eV, S = 1.5 meV/K
SiO2 gas input: H = 6.0 eV, S = 1.8 meV/K
O atom input: H = 2.6 eV, S = 0.7 meV/K
Si gas over silicon = 1.64e-08 Torr
SiO2 gas over silica = 4.85e-12 Torr
O atoms at p_star = 4.35e-18 Torr
Si gas exceeds SiO below p_O2 = 1.71e-35 Torr
SiO2 gas exceeds SiO above p_O2 = 6.83e-08 Torr
Amorphous silica, +0.03 eV: p_star x 1.31, p_max x 1.14
Error of 0.05 eV per SiO: p_max x or / 1.56
Heat capacity change -3 k: ln p_max shift -0.0147 from 1300 to 1500 K
Oxygen in silicon: activity lowered by about 1e-05
1 bar total pressure: silica ln activity shift = 2.5e-04 (4.5e-29 m^3)
```
